**Least action and time-reversed relaxation in weak-noise escape**

For $dx=-M\nabla U\,dt+\sqrt{2\theta M}\,dW$, with energy $U$, constant mobility $M$ and thermal energy $\theta$, the least action from a minimum to the saddle is the barrier $\Delta U$, approached along the relaxation path run backwards. The program minimizes the discretized action in a curved two-dimensional landscape and asserts that its cost, route and velocity agree with the barrier and with separately integrated relaxation; the cost found is 1.0001 for a barrier of 1. It also asserts the completed square on an arbitrary path, the finite-duration cost and divergence term in a harmonic well, and the penalty for a wrong speed. With a rotational drift added, reversed relaxation costs 1.0 where the minimum is 0.5, so time reversal can fail when the drift is not of gradient form. The exit-time exponent at fixed mobility, divided by the barrier, is 0.99895 at $\Delta U/\theta=20$ and 0.99975 at 40. For a vacancy in a hafnium-oxide cell with rough parameters, the optimal path climbs from 10% to 90% of the barrier in about 60 s, while the mean time to reach the other minimum is 2.0 years. The last lines size some neglected effects; a steady read field of 0.15 MV/cm, for example, shortens the wait by a factor of 15, and this factor depends strongly on the field.

## Check in Python

```python
"""
Weak-noise escape in a gradient system: dx = -M grad U dt + sqrt(2 theta M) dW.
Result under test: the action S = 1/4 int |xdot + M grad U|^2 dt (norm taken with
M^-1) has infimum U(saddle) - U(minimum), approached by the time-reversed
relaxation path xdot = +M grad U; this cost is the exponent of the exit time.
U: potential energy, M: mobility, theta = k_B T: noise strength (an energy).
Dimensionless tests come first, then a vacancy in a resistive memory cell.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import solve_ivp, trapezoid, cumulative_trapezoid
from scipy.linalg import solve_continuous_lyapunov
from scipy.optimize import minimize

# ---------- curved two-dimensional landscape, anisotropic mobility ----------
STIFF, BEND = 2.0, 0.6
M = np.array([[1.0, 0.3], [0.3, 0.5]])
M_INV = np.linalg.inv(M)
MINIMUM, SADDLE = np.array([-1.0, BEND]), np.array([0.0, 0.0])


def pot(q):
    x, y = q[..., 0], q[..., 1]
    return (x**2 - 1)**2 + STIFF * (y - BEND * x**2)**2


def grad(q):
    x, y = q[..., 0], q[..., 1]
    w = y - BEND * x**2
    return np.stack([4*x*(x**2 - 1) - 4*STIFF*BEND*x*w, 2*STIFF*w], axis=-1)


def hess_times(q, v):
    x, y = q[..., 0], q[..., 1]
    w = y - BEND * x**2
    hxx = 12*x**2 - 4 - 4*STIFF*BEND*w + 8*STIFF*BEND**2*x**2
    hxy = -4*STIFF*BEND*x
    return np.stack([hxx*v[:, 0] + hxy*v[:, 1],
                     hxy*v[:, 0] + 2*STIFF*v[:, 1]], axis=-1)


def square_integral(t, q, sign):
    """1/4 int |qdot + sign * M grad U|^2 dt from finite differences."""
    dt = np.diff(t)
    mid = 0.5 * (q[1:] + q[:-1])
    v = np.diff(q, axis=0) / dt[:, None] + sign * grad(mid) @ M
    return 0.25 * np.sum(dt * np.sum(v * (v @ M_INV), axis=1))


barrier_2d = pot(SADDLE) - pot(MINIMUM)

# completed square on an arbitrary path that solves no equation of motion
t_any = np.linspace(0, 1, 8001)
q_any = np.stack([-0.9 + 1.1*t_any + 0.2*np.sin(3*t_any),
                  0.3*np.cos(4*t_any) + 0.2*t_any], axis=1)
lhs = square_integral(t_any, q_any, +1)
rhs = pot(q_any[-1]) - pot(q_any[0]) + square_integral(t_any, q_any, -1)
assert abs(lhs - rhs) < 1e-5

# direct minimization of the action, started from a straight line
DURATION = 8.0


def action_and_gradient(flat, dt):
    q = np.vstack([MINIMUM, flat.reshape(-1, 2), SADDLE])
    mid = 0.5 * (q[1:] + q[:-1])
    v = np.diff(q, axis=0) / dt + grad(mid) @ M
    p = v @ M_INV
    hv = hess_times(mid, v)
    g = np.zeros_like(q)
    g[1:] += 0.5*p + 0.25*dt*hv
    g[:-1] += -0.5*p + 0.25*dt*hv
    return 0.25*dt*np.sum(v*p), g[1:-1].ravel()


t_path = np.array([0.0, DURATION])
q_path = np.vstack([MINIMUM, SADDLE])
for steps in (160, 640):
    t_new = np.linspace(0, DURATION, steps + 1)
    guess = np.stack([np.interp(t_new, t_path, q_path[:, j]) for j in (0, 1)], 1)
    fit = minimize(action_and_gradient, guess[1:-1].ravel(), jac=True,
                   args=(DURATION / steps,), method="L-BFGS-B",
                   options=dict(maxiter=12000, maxfun=15000, maxcor=30,
                                ftol=1e-15, gtol=1e-8))
    t_path = t_new
    q_path = np.vstack([MINIMUM, fit.x.reshape(-1, 2), SADDLE])
least_action = fit.fun
assert abs(least_action - barrier_2d) < 2e-3   # midpoint error of order dt^2

# relaxation from the saddle, integrated separately
hess_saddle = np.array([[-4.0, 0.0], [0.0, 2*STIFF]])
rates, vectors = np.linalg.eig(-M @ hess_saddle)
unstable = np.real(vectors[:, np.argmax(np.real(rates))])
unstable = -unstable * np.sign(unstable[0])
relax = solve_ivp(lambda t, q: -M @ grad(q), (0, 14), SADDLE + 1e-4*unstable,
                  t_eval=np.linspace(0, 14, 6001), rtol=1e-9, atol=1e-11).y.T
assert np.linalg.norm(relax[-1] - MINIMUM) < 1e-3
distance = np.sqrt(((q_path[:, None, :] - relax[None, :, :])**2).sum(-1)).min(1)
route_gap = distance.max()
assert route_gap < 0.01
mid = 0.5 * (q_path[1:] + q_path[:-1])
velocity = np.diff(q_path, axis=0) / np.diff(t_path)[:, None]
uphill = grad(mid) @ M
inside = (pot(mid) > 0.1) & (pot(mid) < 0.9)
velocity_gap = (np.linalg.norm(velocity - uphill, axis=1)[inside].max()
                / np.linalg.norm(uphill, axis=1)[inside].max())
assert velocity_gap < 0.03

# straight route at its best speed, from the geometric form of the cost
s = np.linspace(0, 1, 4001)
line = MINIMUM + s[:, None] * (SADDLE - MINIMUM)
step = SADDLE - MINIMUM
g_line = grad(line)
norm_g = np.sqrt(np.sum(g_line * (g_line @ M), axis=1))
norm_step = np.sqrt(step @ M_INV @ step)
straight_cost = 0.5 * trapezoid(norm_g*norm_step + g_line @ step, s)
assert straight_cost > 1.01 * barrier_2d
# the same route timed with |xdot| = |M grad U| and put into the definition
part = slice(40, 3961)
t_line = cumulative_trapezoid(norm_step / norm_g[part], s[part], initial=0)
timed = square_integral(t_line, line[part], +1)
geometric = 0.5*trapezoid((norm_g*norm_step + g_line @ step)[part], s[part])
assert abs(timed - geometric) < 2e-3

# ---------- harmonic well: finite duration and the divergence term ----------
n, span, noise = 400, 1.0, 0.1
dt = span / n
full = np.zeros((n, n + 1))
rows = np.arange(n)
full[rows, rows] = np.sqrt(dt/4) * (-1/dt + 0.5)
full[rows, rows + 1] = np.sqrt(dt/4) * (1/dt + 0.5)
inner, target = full[:, 1:-1], full[:, -1]
solution = np.linalg.lstsq(inner, -target, rcond=None)[0]
harmonic_action = np.sum((inner @ solution + target)**2)
harmonic_formula = 0.5 / (1 - np.exp(-2*span))
assert abs(harmonic_action - harmonic_formula) < 1e-4
log_det = np.linalg.slogdet(inner.T @ inner)[1]
log_without = (-n/2*np.log(4*np.pi*noise*dt) + (n - 1)/2*np.log(np.pi*noise)
               - log_det/2 - harmonic_action/noise)
variance = noise * (1 - np.exp(-2*span))
log_exact = -0.5*np.log(2*np.pi*variance) - 1/(2*variance)
assert abs(log_without + 0.5*span - log_exact) < 3e-3

# ---------- rotational drift: reversed relaxation is no longer optimal ------
omega = 1.0
t_spiral = np.linspace(-12, 0, 24001)


def spiral_cost(exponent):
    z = np.exp(exponent * t_spiral)
    zm = 0.5 * (z[1:] + z[:-1])
    h = np.diff(t_spiral)
    return 0.25 * np.sum(h * np.abs(np.diff(z)/h - (-1 + 1j*omega)*zm)**2)


reversed_cost = spiral_cost(1 - 1j*omega)
optimal_cost = spiral_cost(1 + 1j*omega)
drift = np.array([[-1.0, -omega], [omega, -1.0]])
covariance = solve_continuous_lyapunov(drift, -2*np.eye(2))
lowest_cost = 0.5 * np.linalg.inv(covariance)[0, 0]
assert abs(optimal_cost - lowest_cost) < 1e-4
assert abs(reversed_cost - (1 + omega**2)*lowest_cost) < 1e-4


# ---------- exact mean first-passage time, left minimum to right minimum ----
def mean_passage(potential, half, theta, diffusion):
    x = np.linspace(-1.6*half, half, 20001)
    u = potential(x)
    weight = cumulative_trapezoid(np.exp(-u/theta), x, initial=0)
    right = x >= -half
    return trapezoid((np.exp(u/theta)*weight)[right], x[right]) / diffusion


def unit_well(x):
    return (1 - x**2)**2


def exponent_slope(b):
    """d ln(tau) / d(1/theta) at fixed mobility 1 and barrier 1."""
    hi, lo = [np.log(mean_passage(unit_well, 1.0, 1/c, 1/c))
              for c in (b + 0.5, b - 0.5)]
    return hi - lo


slope_20, slope_40 = exponent_slope(20.0), exponent_slope(40.0)
assert abs(slope_20 - 1) < 5e-3
assert abs(slope_40 - 1) < abs(slope_20 - 1)

# ---------- worked example: eV, nm, s; rough values for hafnium oxide -------
K_B = const.k / const.e
TEMP = const.zero_Celsius + 85.0
E_BARRIER, HALF, HOP = 0.4, 3.0, 0.25
E_HOP, ATTEMPT = 1.0, 1e13
CHARGE, READ_FIELD, HEATING, SPREAD = 2.0, 0.15, 10.0, 0.05


def well(x):
    return E_BARRIER * (1 - (x/HALF)**2)**2


def well_slope(x):
    return -4*E_BARRIER*x/HALF**2 * (1 - (x/HALF)**2)


def hop_rate(temp):
    return ATTEMPT * np.exp(-E_HOP / (K_B*temp))


def wait(temp, potential=well):
    return mean_passage(potential, HALF, K_B*temp, HOP**2 * hop_rate(temp))


theta = K_B * TEMP
diffusion = HOP**2 * hop_rate(TEMP)
mobility = diffusion / theta
kappa = 4*mobility*E_BARRIER / HALF**2


def climb(u):
    """Uphill path as a function of u = kappa * t."""
    return -HALF / np.sqrt(1 + np.exp(2*u))


# the climb read backwards must be the relaxation path
u_back = np.linspace(0, 10, 201)
down = solve_ivp(lambda t, x: -mobility*well_slope(x), (0, 10/kappa),
                 [climb(5.0)], t_eval=u_back/kappa, rtol=1e-10, atol=1e-12).y[0]
assert np.max(np.abs(down - climb(5.0 - u_back))) < 1e-5


def climb_cost(speed):
    u = np.linspace(-8, 12, 20001)
    t, x = u/(kappa*speed), climb(u)
    h, xm = np.diff(t), 0.5*(x[1:] + x[:-1])
    return np.sum(h*(np.diff(x)/h + mobility*well_slope(xm))**2) / (4*mobility)


costs = {c: climb_cost(c) for c in (1.0, 2.0, 0.5)}
for c, value in costs.items():
    assert abs(value - E_BARRIER*(1 + c)**2/(4*c)) < 1e-4

# duration of the climb between 10 % and 90 % of the barrier
x_low, x_high = [-HALF*np.sqrt(1 - np.sqrt(f)) for f in (0.1, 0.9)]
x_grid = np.linspace(x_low, x_high, 20001)
climb_time = trapezoid(1/(mobility*well_slope(x_grid)), x_grid)
u_low, u_high = [0.5*np.log((HALF/x)**2 - 1) for x in (x_low, x_high)]
assert abs(climb_time*kappa - (u_high - u_low)) < 1e-5

tau = wait(TEMP)
kramers = (2*np.pi / (mobility*np.sqrt(32)*E_BARRIER/HALF**2)
           * np.exp(E_BARRIER/theta))
assert abs(tau/kramers - 1) < 0.06   # next term is of order theta / barrier
d_beta = 0.05
t_cold, t_hot = [1/(K_B*(1/theta + d)) for d in (d_beta, -d_beta)]
apparent = np.log(wait(t_cold)/wait(t_hot)) / (2*d_beta)
assert abs(apparent - (E_BARRIER + E_HOP - theta)) < 3e-3


def chain_wait(spacing):
    """Mean passage time of a hopping chain, from its rate equations."""
    count = int(round(2.5*HALF/spacing))
    x = -1.5*HALF + spacing*np.arange(count + 1)
    base = diffusion / spacing**2
    half_step = np.diff(well(x)) / (2*theta)
    up, back = base*np.exp(-half_step), base*np.exp(half_step)
    rate = np.zeros((count, count))
    i = np.arange(count)
    rate[i, i] = -up
    rate[i[1:], i[1:]] -= back[:-1]
    rate[i[:-1], i[:-1] + 1] = up[:-1]
    rate[i[1:], i[1:] - 1] = back[:-1]
    return np.linalg.solve(rate, -np.ones(count))[int(round(0.5*HALF/spacing))]


assert abs(chain_wait(0.025)/tau - 1) < 5e-3
hop_ratio = chain_wait(HOP) / tau
max_slope = np.max(well_slope(np.linspace(-HALF, 0, 20001)))
bias = HOP*max_slope / (2*theta)
speed_ratio = np.sinh(bias) / bias


def tilted(x):
    return well(x) - CHARGE*READ_FIELD*0.1*x   # 1 MV/cm = 0.1 V/nm


x_left = np.linspace(-1.5*HALF, -HALF/np.sqrt(3), 20001)
x_top = np.linspace(-HALF/np.sqrt(3), HALF/np.sqrt(3), 20001)
read_barrier = tilted(x_top).max() - tilted(x_left).min()
quantum = const.h*ATTEMPT/const.e
crossover = quantum / (2*np.pi*K_B)
wigner = 1 + (quantum/theta)**2/24
year = const.Julian_year

print("DIMENSIONLESS TESTS")
print(f"2D barrier: {barrier_2d:.4f}")
print(f"2D least action found numerically, duration {DURATION:.0f}: {least_action:.4f}")
print(f"largest distance of its route from relaxation orbit: {route_gap:.1e}")
print(f"largest relative gap of velocity from +M grad U: {velocity_gap:.1e}")
print(f"2D cost of straight route at best speed: {straight_cost:.4f}")
print(f"arbitrary path, action: {lhs:.5f}; completed square: {rhs:.5f}")
print(f"harmonic well, barrier 0.5, duration 1, action: {harmonic_action:.4f}")
print(f"harmonic well, closed formula: {harmonic_formula:.4f}")
print(f"log density at noise {noise}, exact: {log_exact:.4f}")
print(f"log density from paths without divergence term: {log_without:.4f}")
print(f"log density from paths with divergence term: {log_without + span/2:.4f}")
print(f"rotational drift, omega {omega:.0f}, lowest cost: {lowest_cost:.4f}")
print(f"rotational drift, cost of reversed relaxation: {reversed_cost:.4f}")
print(f"exit-time exponent / barrier at barrier/theta = 20: {slope_20:.5f}")
print(f"exit-time exponent / barrier at barrier/theta = 40: {slope_40:.5f}")
print("VACANCY IN A HAFNIUM-OXIDE CELL (rough parameters)")
print(f"temperature: {TEMP:.2f} K")
print(f"thermal energy: {theta:.5f} eV")
print(f"coarse barrier: {E_BARRIER:.2f} eV")
print(f"distance from minimum to saddle: {HALF:.1f} nm")
print(f"hop length: {HOP:.2f} nm")
print(f"local hop barrier: {E_HOP:.2f} eV")
print(f"attempt frequency: {ATTEMPT:.1e} Hz")
print(f"hop rate in each direction: {hop_rate(TEMP):.4f} 1/s")
print(f"diffusion coefficient: {diffusion:.3e} nm^2/s")
print(f"mobility: {mobility:.4f} nm^2/(eV s)")
print(f"kappa: {kappa:.5f} 1/s")
print(f"barrier / thermal energy: {E_BARRIER/theta:.3f}")
print(f"cost of climb at right speed: {costs[1.0]:.4f} eV")
print(f"cost of climb at twice the speed: {costs[2.0]:.4f} eV")
print(f"cost of climb at half the speed: {costs[0.5]:.4f} eV")
print(f"Boltzmann penalty of doubled speed: {np.exp((costs[1.0]-costs[2.0])/theta):.3f}")
print(f"position at 10 % and 90 % of barrier: {x_low:.3f}, {x_high:.3f} nm")
print(f"climb time from 10 % to 90 %: {climb_time:.1f} s")
print(f"mean wait, exact integral: {tau:.3e} s = {tau/year:.2f} years")
print(f"mean wait, Kramers formula: {kramers:.3e} s")
print(f"apparent Arrhenius energy: {apparent:.4f} eV")
print("NEGLECTED EFFECTS")
print(f"discrete hops, wait / continuum wait: {hop_ratio:.3f}")
print(f"discrete hops, largest path-speed factor: {speed_ratio:.3f}")
print(f"read field: {READ_FIELD:.2f} MV/cm on charge {CHARGE:.0f} e")
print(f"barrier under read field: {read_barrier:.4f} eV")
print(f"wait shortened by steady read field, factor: {tau/wait(TEMP, tilted):.1f}")
print(f"wait shortened by {HEATING:.0f} K heating, factor: {tau/wait(TEMP+HEATING):.2f}")
print(f"local hop barrier shift of {SPREAD:.2f} eV changes wait by factor: {np.exp(SPREAD/theta):.2f}")
print(f"tunnelling crossover temperature of local hop: {crossover:.0f} K")
print(f"leading tunnelling factor on hop rate: {wigner:.3f}")
print(f"inertia, kappa / attempt frequency: {kappa/ATTEMPT:.1e}")
print("finished without a failed check")
```

Running it gives:

```
DIMENSIONLESS TESTS
2D barrier: 1.0000
2D least action found numerically, duration 8: 1.0001
largest distance of its route from relaxation orbit: 9.6e-04
largest relative gap of velocity from +M grad U: 3.5e-04
2D cost of straight route at best speed: 1.6944
arbitrary path, action: 1.56739; completed square: 1.56739
harmonic well, barrier 0.5, duration 1, action: 0.5783
harmonic well, closed formula: 0.5783
log density at noise 0.1, exact: -5.4775
log density from paths without divergence term: -5.9772
log density from paths with divergence term: -5.4772
rotational drift, omega 1, lowest cost: 0.5000
rotational drift, cost of reversed relaxation: 1.0000
exit-time exponent / barrier at barrier/theta = 20: 0.99895
exit-time exponent / barrier at barrier/theta = 40: 0.99975
VACANCY IN A HAFNIUM-OXIDE CELL (rough parameters)
temperature: 358.15 K
thermal energy: 0.03086 eV
coarse barrier: 0.40 eV
distance from minimum to saddle: 3.0 nm
hop length: 0.25 nm
local hop barrier: 1.00 eV
attempt frequency: 1.0e+13 Hz
hop rate in each direction: 0.0848 1/s
diffusion coefficient: 5.299e-03 nm^2/s
mobility: 0.1717 nm^2/(eV s)
kappa: 0.03052 1/s
barrier / thermal energy: 12.961
cost of climb at right speed: 0.4000 eV
cost of climb at twice the speed: 0.4500 eV
cost of climb at half the speed: 0.4500 eV
Boltzmann penalty of doubled speed: 0.198
position at 10 % and 90 % of barrier: -2.481, -0.680 nm
climb time from 10 % to 90 %: 60.4 s
mean wait, exact integral: 6.390e+07 s = 2.02 years
mean wait, Kramers formula: 6.190e+07 s
apparent Arrhenius energy: 1.3681 eV
NEGLECTED EFFECTS
discrete hops, wait / continuum wait: 0.959
discrete hops, largest path-speed factor: 1.119
read field: 0.15 MV/cm on charge 2 e
barrier under read field: 0.3138 eV
wait shortened by steady read field, factor: 15.4
wait shortened by 10 K heating, factor: 3.33
local hop barrier shift of 0.05 eV changes wait by factor: 5.05
tunnelling crossover temperature of local hop: 76 K
leading tunnelling factor on hop rate: 1.075
inertia, kappa / attempt frequency: 3.1e-15
finished without a failed check
```
